Density of states and hop size from a Mott temperature

**Question.** A semiconductor film has a conductivity σ that follows σ = σ₀ exp[−(T₀/T)^(1/4)], with T₀ = 10⁷ K. The localized states at the Fermi level have a localization length ξ = 1 nm. What density of states does this imply in three dimensions? Are the hop length and hop energy at 300 K consistent with the picture used to find it, and how do these quantities scale?

**Answer.**

**The model**

Localized states are scattered at random in space. Their density g, per volume and per energy, is taken as constant around the Fermi level. Each wave amplitude decays as exp(−r/ξ), so the tunnelling rate, which goes as the amplitude squared, decays as exp(−2r/ξ). A hop upward in energy by W must also absorb that energy from the lattice, which brings a factor exp(−W/kT). The rate of a hop of length R is therefore proportional to exp(−S), with the cost

S = 2R/ξ + W/kT.

A short hop tunnels easily but offers few target states, so the nearest one in energy is likely to be far away. A longer hop offers more choice. Mott's estimate expresses this by asking for one state, on average, within the sphere of radius R and the energy interval W:

(4π/3) R³ g W = 1, so W = 3/(4πR³g).

The cost then depends on R alone:

S(R) = 2R/ξ + 3/(4πR³gkT).

**The best hop**

Setting the derivative to zero gives

2/ξ − 9/(4πR⁴gkT) = 0,

R⁴ = 9ξ/(8πgkT).

The second derivative, 9/(πR⁵gkT), is positive, so this is a minimum. The energy part of the cost at this point follows from the same condition:

W/kT = (R/3) · 9/(4πR⁴gkT) = (R/3)(2/ξ) = 2R/(3ξ).

It is one third of the distance part. The total is

S = 2R/ξ + 2R/(3ξ) = 8R/(3ξ).

Raising this to the fourth power and inserting R⁴,

S⁴ = (8/3)⁴ · 9/(8πgkTξ³) = [512/(9π)] / (gkTξ³).

The measured law says S⁴ = T₀/T. The temperature cancels, and

g = β/(kT₀ξ³), β = 512/(9π) ≈ 18.1.

The hop length and energy follow from S = 8R/(3ξ) and from W being a quarter of the total cost times kT:

R = (3/8) ξ (T₀/T)^(1/4),

W = (1/4) kT (T₀/T)^(1/4).

**The numbers**

With kT₀ = 861.7 eV,

g = 18.11/(861.7 eV × 1 nm³) = 0.0210 eV⁻¹ nm⁻³ = 2.1 × 10¹⁹ eV⁻¹ cm⁻³.

At 300 K, kT = 25.85 meV and S = (10⁷/300)^(1/4) = 13.51, so

R = 0.375 × 1 nm × 13.51 = 5.1 nm,

W = 0.25 × 25.85 meV × 13.51 = 87 meV.

**What counts as a consistency check**

Putting these values back into (4π/3)R³gW returns 1. That confirms the arithmetic but not the physics, because the condition was used to define W. Two other conditions do carry information. The hop should be longer than the localization length, or the exponential tail is not the relevant part of the wave function. The hop energy should exceed kT, or the factor exp(−W/kT) restricts the choice of target only weakly. Here R/ξ = 5.1 and W/kT = 3.4, so both hold.

They are mild conditions. W = kT corresponds to S = 4, or T = T₀/256, which is about 39,000 K. R = ξ corresponds to S = 8/3 and a still higher temperature. With this T₀, both are met at any temperature a film can survive, so passing them does not establish the mechanism.

The hop energy also has a direct experimental meaning. Since S is at its minimum in R, a small change of 1/kT changes S only through the explicit factor:

dS/d(1/kT) = W.

For a constant σ₀, W is thus the local activation energy, the slope of −ln σ against 1/kT. The estimate says that this slope should be about 87 meV near 300 K and should fall on cooling.

**How the results scale**

At fixed ξ, g is inversely proportional to T₀. At fixed T₀ it varies as ξ⁻³, which makes the localization length the critical input: ξ = 0.8 nm gives 4.1 × 10¹⁹ eV⁻¹ cm⁻³, and ξ = 1.2 nm gives 1.2 × 10¹⁹. If the quoted 1 nm described the decay of the squared amplitude instead, the amplitude length would be 2 nm and g would be eight times smaller.

For a given material, R varies as T^(−1/4) and W as T^(3/4). Cooling from 300 K to 75 K lengthens the hop by a factor 4^(1/4) = 1.41 and lowers its energy by a factor 4^(3/4) = 2.83.

The value of β depends on the averaging convention. The mean distance of points in a sphere from its centre is

∫r³dr / ∫r²dr = (R⁴/4)/(R³/3) = 3R/4.

Using this in the tunnelling factor replaces ξ by 4ξ/3 in the minimization, so β becomes 18.11 × (3/4)³ = 7.64 and g becomes 8.9 × 10¹⁸ eV⁻¹ cm⁻³.

**From one hop to a network**

A current needs a connected path, not one favourable hop. For two states with energies Eᵢ and Eⱼ measured from the Fermi level, the energy cost must include the chance that the first is filled and the second empty. If both lie above the Fermi level, the rare event is filling the higher one. If they lie on opposite sides, the electron must absorb the full difference. Together with the mirror case below the Fermi level, this gives

ε = (|Eᵢ| + |Eⱼ| + |Eᵢ − Eⱼ|)/2,

and a pair cost 2r/ξ + ε/kT. The conductivity is governed by the smallest S for which pairs of cost at most S connect one side of the sample to the other.

This threshold was computed for six random samples in a box of side 100 nm, with the value of g found above. The result at 300 K is S = 13.34, against 13.51 from the one-hop estimate. Since β scales as S⁴, the network value is β = 17.2 and g = 2.0 × 10¹⁹ eV⁻¹ cm⁻³. The scatter of the six samples suggests a statistical error of 0.02 in S, but so few samples determine it poorly, and it could be several times larger. The effect of the finite box was not extrapolated away. At 75 K the threshold is 19.25, a ratio of 1.443 where the T^(−1/4) law gives 1.414. For constant g, rescaling lengths and energies shows that this law is exact in an infinite network. The 2% excess therefore reflects the finite box, which is smaller in units of the hop length at 75 K, and the small number of samples. The two effects were not separated.

The pairs with a cost near the threshold must be distinguished from the hop that limits the current, since many such pairs may be isolated or bypassed by cheaper paths. Consider first all of them. The number of pairs at distance r grows as r². For constant g, the number with energy cost below ε grows as ε², so their density grows as ε. With u = 2r/(ξS), the fraction of the cost due to distance, the pairs are distributed as u²(1 − u), and

mean u = (1/4 − 1/5)/(1/3 − 1/4) = (1/20)/(1/12) = 0.6.

In the samples, all pairs with a cost within 2% of the threshold have a mean length of 4.0 nm and a mean energy cost of 140 meV, in line with 0.6 Sξ/2 and 0.4 SkT. The output lists these averages under "network limiting hops", but they cover every pair near the threshold cost.

The hop that really limits the current is the last link needed to connect the two sides, and its cost equals the threshold S. A small change of 1/kT changes S by the energy cost ε of that link times the change. Averaged over samples, ε is therefore dS/d(1/kT), which is SkT/4 when S varies as T^(−1/4). With S = 13.34 this gives 86 meV, and the remaining three quarters of the cost give a mean length of (3/4)Sξ/2 = 5.0 nm. Mott's hop, with u = 0.75, thus describes the average limiting hop well.

**A real case: defect-rich GaAs**

GaAs films grown at low temperature or damaged by ions can hold roughly 10¹⁹ to 10²⁰ deep defects per cm³, with localization lengths of the order of 1 nm. Because ε is never smaller than the larger of |Eᵢ| and |Eⱼ|, the network can use states up to SkT = 0.35 eV on either side of the Fermi level. A flat g puts 1.5 × 10¹⁹ states per cm³ in that range, near the lower end of the rough defect count. A real defect band need not be that wide or flat. When g was held fixed but states beyond 0.1 eV were removed, the 300 K threshold rose only from 13.34 to 13.68, so the remote states matter little for the size of S. They matter more for its slope. The extra cost of losing them disappears on cooling, when the hops no longer need them, so near 300 K the narrow band has a smaller local activation energy than the T^(−1/4) law gives. The narrow band also holds just 4.2 × 10¹⁸ states per cm³. Putting 10¹⁹ states uniformly into the same 0.2 eV would require g = 5 × 10¹⁹ eV⁻¹ cm⁻³, and keeping T₀ fixed in the flat-band formula would then require ξ ≈ 0.75 nm. This is only a rough estimate, since a band this narrow does not follow that formula closely at 300 K.

**The opposite limit**

If the whole band has a width B smaller than the optimal W, the shortest hop that finds a state is the best one: a longer hop could find a state closer in energy, but it would save less in energy cost than it adds in tunnelling cost. The one-state condition becomes (4π/3)R³gB = 1, and R no longer depends on temperature. This is nearest-neighbour hopping, with a fixed activation energy of order B. Since W grows as T^(3/4), it is approached on warming.

**What else can move the answer**

*Phonons.* The largest phonon energy in GaAs is roughly 36 meV, so an 87 meV hop needs at least three phonons. Suppose, as an illustration, that each phonon's worth of energy adds one unit to the cost. Then 1/kT is replaced by 1/kT + 1/(36 meV), which is larger by a factor 1 + 25.85/36 = 1.72 at 300 K. The cost becomes

S′ = [1.72 T₀′/T]^(1/4),

where T₀′ is still β/(kgξ³). The added term does not vary with temperature, so the logarithmic slope is S′/(4 × 1.72). Matching the measured slope S/4 requires S′ = 1.72 S, and hence T₀′ = 1.72³ T₀ ≈ 5T₀. The inferred g falls to about 4 × 10¹⁸ eV⁻¹ cm⁻³, and R rises to 8.7 nm. This is the largest correction in this section. It would also bend the T^(−1/4) plot, but only slightly: between 75 and 300 K, ln σ changes by 6.7 and stays within 0.2 of a straight line. A plot that looks straight therefore does not rule it out.

*Prefactor.* If σ₀ varies as T^(−1/2), the slope d ln σ/d ln T is −1/2 + S′/4. Equating it to S/4 gives S′ = S + 2 = 15.51. Then T₀ = 1.74 × 10⁷ K and g = 1.2 × 10¹⁹ eV⁻¹ cm⁻³.

*Coulomb interaction.* States within E of the Fermi level have a spacing of about (gE)^(−1/3). Their interaction equals E when

e²(gE)^(1/3)/(4πε₀κ) = E, so E = [e²/(4πε₀κ)]^(3/2) g^(1/2).

For a relative permittivity κ = 13 this is 5.3 meV, or 6% of W. It is a small effect at 300 K that gains weight on cooling.

*Field and thickness.* The field does work kT over one hop at F = kT/(eR) = 0.051 MV/cm, which is about 0.5 V across a 100 nm film. Ohmic measurements must stay well below this. The film is about 20 hops thick, which supports the three-dimensional treatment; a film only a few hops thick would not.

*Band conduction.* With the Fermi level roughly 0.7 eV from the band edge, the band exponent is 27.1 against 13.5 for hopping, a ratio of exponentials of about 10⁻⁶. Carriers in the band can have a much larger prefactor, which was not computed, so this favours hopping without excluding a band contribution.

The density of states is therefore about 2 × 10¹⁹ eV⁻¹ cm⁻³ within the model for ξ = 1 nm, and no more than its order of magnitude should be relied on. The 300 K hop meets the model's own length and energy conditions. For GaAs, two weak points stand out: the localization length, which enters as a cube and is known only roughly, and the assumption that the hop energy can be supplied without a multiphonon penalty. The full set of values is in the numerical output.

Computed values

```
Mott temperature T0 = 1.0e+07 K
localization length xi = 1.0 nm
temperature T = 300 K
thermal energy kT = 25.85 meV
k T0 = 861.7 eV
beta, one-hop estimate = 18.11
density of states g = 0.02101 1/(eV nm^3)
density of states g = 2.10e+19 1/(eV cm^3)
hop cost S = (T0/T)^(1/4) = 13.51
hopping factor exp(-S) = 1.35e-06
hop length R = 5.07 nm
hop energy W = 87.3 meV
numerical optimum: R = 5.07 nm, W = 87.3 meV
numerical optimum: S = 13.51
R/xi = 5.07, W/kT = 3.38
distance cost 2R/xi = 10.13
beta, mean-distance convention = 7.64
g, mean-distance convention = 8.87e+18 1/(eV cm^3)
g if xi = 0.8 nm: 4.10e+19 1/(eV cm^3)
g if xi = 1.2 nm: 1.22e+19 1/(eV cm^3)
network: 6 samples, box side 100 nm
network S at 300 K = 13.34 +/- 0.02 (std. error)
network S at 75 K = 19.25
network ratio S(cold)/S(warm) = 1.443
ratio from T^(-1/4) law = 1.414
network beta = 17.2
g with network beta = 2.00e+19 1/(eV cm^3)
network limiting hops: mean length = 3.98 nm
network limiting hops: mean energy = 140 meV
energy reach S kT on each side of E_F = 0.349 eV
states within that reach = 1.47e+19 1/cm^3
narrow band half-width = 0.10 eV
narrow band states = 4.20e+18 1/cm^3
narrow band network S at 300 K = 13.68
relative permittivity (rough GaAs) = 13
Coulomb gap scale = 5.3 meV
Coulomb gap / W = 0.061
field where e F R = kT: 0.051 MV/cm
film thickness = 100 nm, thickness/R = 19.7
largest phonon energy (rough GaAs) = 36 meV
W / phonon energy = 2.4
network hop energy / phonon energy = 3.9
Fermi level to band edge (rough GaAs) = 0.7 eV
band activation exponent = 27.1
band/hopping exponential factor = 1.3e-06
with T^(-1/2) prefactor: S = 15.51
with T^(-1/2) prefactor: T0 = 1.74e+07 K
with T^(-1/2) prefactor: g = 1.21e+19 1/(eV cm^3)
```
